# Silicon Emission and Volume Accommodation during Buried Oxide Growth

## The missing room

Oxygen implanted into silicon and annealed gathers into SiO2 precipitates, which grow and may merge into a buried oxide layer. Each precipitate must fit into a crystal that was already full. The implanted oxygen had squeezed between lattice atoms, so its arrival freed no lattice sites. Oxidizing one silicon atom frees the volume of one site, but the resulting SiO2 unit needs more than twice that volume.

One remedy is to eject further silicon atoms from the precipitate boundary. They travel as self-interstitials to the wafer surface, where they extend the crystal, or they gather inside it as extrinsic dislocation loops and stacking faults. The oxide's appetite for volume thus becomes a source of extended defects.

If emission supplies all the extra room, about 0.63 silicon atoms leave per precipitated oxygen atom. This holds for stoichiometric amorphous oxide that is enclosed by silicon, ends free of stress and absorbs no vacancies. A continuous layer beneath a free surface has another way out, treated below.

## Counting sites

Let $\Omega_{\rm Si}$ be the volume per silicon site and $\Omega_{\rm ox}$ the volume per SiO2 unit. The cubic cell of silicon, with edge $a=0.54310$ nm, holds eight atoms:

$$
\Omega_{\rm Si}=\frac{a^3}{8}=0.02002\ \text{nm}^3 .
$$

For silica with molar mass $m=60.083$ g/mol and a density $\rho$ of roughly 2.20 g/cm³,

$$
\Omega_{\rm ox}=\frac{m}{\rho N_A}=0.04535\ \text{nm}^3,
\qquad
\frac{\Omega_{\rm ox}}{\Omega_{\rm Si}}=2.265 .
$$

Now follow one precipitating oxygen atom. It oxidizes half a silicon atom and forms half an SiO2 unit. Let $\beta$ further silicon atoms be emitted. The sites vacated have volume $(1/2+\beta)\Omega_{\rm Si}$, while the oxide needs $\Omega_{\rm ox}/2$. A stress-free fit requires

$$
\left(\frac12+\beta_0\right)\Omega_{\rm Si}=\frac{\Omega_{\rm ox}}2 .
$$

Dividing by $\Omega_{\rm Si}$ and subtracting one half gives

$$
\boxed{\beta_0=\frac12\left(\frac{\Omega_{\rm ox}}{\Omega_{\rm Si}}-1\right)=\frac{2.265-1}{2}=0.63}
$$

If the two volumes were equal, nothing would have to leave. Per SiO2 unit the number is twice as large, about 1.26.

The balance can be checked by counting atoms. Spheres of radius 6.0 nm, placed at 20 random positions in a diamond lattice, contain 45172 sites on average. The same sphere filled with silica holds 19951 SiO2 units. The surplus of silicon is $45172-19951=25221$ atoms, and the oxide contains $2\times19951=39902$ oxygen atoms. Their ratio is 0.632.

An absorbed vacancy supplies one site, just as an emitted atom does. With $v$ vacancies absorbed per oxygen atom, the condition becomes $\beta+v=\beta_0$. The figure 0.63 is therefore the total number of extra sites needed, and it equals the emission when $v=0$.

## Why the atoms leave

Geometry says how many atoms must go, but not what drives them out. The drive is the pressure in an oxide that has too little room.

Consider a spherical precipitate in a large, isotropic, elastic matrix. Let $\Delta$ be the missing volume divided by the oxide volume, and take $\Delta\ll1$. In the matrix the displacement $u(r)$ is radial, and equilibrium requires $u'+2u/r$ to be constant. The solution that vanishes far away is $u=b/r^2$, for which this constant, the local volume change, is zero. The radial stress is then

$$
\sigma_{rr}=2G_{\rm Si}u'=-\frac{4G_{\rm Si}b}{r^3},
$$

where $G_{\rm Si}$ is the shear modulus of silicon. At the precipitate radius $R$, $\sigma_{rr}=-p$ and $u(R)=b/R^2$, so $p=4G_{\rm Si}u(R)/R$. The cavity grows by the relative volume $3u(R)/R=3p/(4G_{\rm Si})$. The oxide, with bulk modulus $K_{\rm ox}$, shrinks by $p/K_{\rm ox}$. Together these changes make up the missing volume:

$$
\Delta=p\left(\frac1{K_{\rm ox}}+\frac3{4G_{\rm Si}}\right)\equiv\frac pM .
$$

The elastic energy per oxide volume is $p^2/(2K_{\rm ox})$ in the oxide. In the matrix it is half the pressure times the cavity's expansion, $3p^2/(8G_{\rm Si})$. The sum is

$$
w=\frac{p^2}{2M}=\frac12M\Delta^2 .
$$

Rough moduli $K_{\rm ox}=36.4$ GPa and $G_{\rm Si}=66$ GPa give $M=25.7$ GPa. A shortage of 1% of the oxide volume therefore already produces about 0.26 GPa. A radial finite-element solution gives the same pressure. Doubling the matrix's bulk modulus leaves pressure and energy within 0.1% of the formulas, as expected for a matrix that is sheared without changing its volume.

Emission has a price when the crystal already contains too many interstitials. Let $C_I$ be their concentration, $C_I^*$ its equilibrium value and $S=C_I/C_I^*$. For dilute interstitials, adding one costs a free energy $kT\ln S$ relative to a silicon atom of the stress-free crystal.

If $\beta$ falls short of $\beta_0$, the volume missing per oxygen atom is $(\beta_0-\beta)\Omega_{\rm Si}$. Division by the oxide volume $\Omega_{\rm ox}/2$ gives

$$
\Delta=\frac{2\Omega_{\rm Si}}{\Omega_{\rm ox}}(\beta_0-\beta).
$$

The part of the free energy per oxygen atom that depends on $\beta$ is

$$
g(\beta)=\frac{\Omega_{\rm ox}}2\,\frac{M\Delta^2}2+\beta kT\ln S .
$$

Since $d\Delta/d\beta=-2\Omega_{\rm Si}/\Omega_{\rm ox}$ and $p=M\Delta$, differentiation gives

$$
\frac{dg}{d\beta}
=\frac{\Omega_{\rm ox}}2M\Delta\left(-\frac{2\Omega_{\rm Si}}{\Omega_{\rm ox}}\right)+kT\ln S
=-p\,\Omega_{\rm Si}+kT\ln S .
$$

Emission lowers the free energy as long as $p\Omega_{\rm Si}>kT\ln S$. It stops at

$$
p=\frac{kT\ln S}{\Omega_{\rm Si}},
\qquad
\beta=\beta_0-\frac{\Omega_{\rm ox}}{2\Omega_{\rm Si}}\frac pM .
$$

This is a minimum because $w$ is quadratic in $\Delta$ with a positive coefficient. As $S\to1$ the residual pressure vanishes and $\beta\to\beta_0$. Complete accommodation is thus the equilibrium state when emitted atoms can escape freely.

The expression for $\beta$ is of first order in the misfit. Direct minimization at 1593 K, with the strain referred to the cavity instead of the oxide, was compared with it at $S=1.1$ and $S=2$. The two values of $\beta_0-\beta$ differ by a fraction smaller than $2\Delta$, the size expected from the change of reference volume.

## Whether the atoms can get away

Let the oxide emit a steady flux $J$ of interstitials towards a surface at distance $d$. Suppose that there are no other sinks, that none escape into the substrate, and that the surface holds $C_I=C_I^*$. Without losses on the way, the concentration profile is a straight line:

$$
J=D_I\frac{C_I-C_I^*}{d}
\quad\Longrightarrow\quad
S-1=\frac{Jd}{D_IC_I^*} .
$$

Here $D_I$ is the interstitial diffusivity and $S$ is taken at the oxide. A surface held at $S_{\rm surf}$ instead of 1 gives $S=S_{\rm surf}+Jd/(D_IC_I^*)$. An oxidizing ambient that injects interstitials therefore hinders emission from the buried oxide.

The product $D_IC_I^*$ can be estimated from self-diffusion. If interstitials carry all of it, and correlation factors are ignored, then $D_IC_I^*=D_{\rm self}/\Omega_{\rm Si}$. A rough Arrhenius law is $D_{\rm self}=500\,e^{-4.75\,{\rm eV}/kT}$ cm²/s.

The steady profile forms quickly. With a rough $D_I=10^{-6}$ cm²/s at the anneal and $d=400$ nm, $d^2/D_I$ is 1.6 ms. A time-dependent solution that starts without excess interstitials comes within 0.1% of the steady source concentration after $3d^2/D_I$. This fast approach relies on the closed substrate side. Between separate precipitates interstitials also spread into the substrate, and the source concentration then comes within 0.3% of its steady value after a minute. Emission that lasts minutes or hours can be treated as steady in either case.

## A low-dose buried oxide

Take $4\times10^{17}$ oxygen atoms per cm², or 4000 per nm², all of which precipitate. The equivalent oxide thickness is

$$
t_{\rm ox}=\frac{4000}{2}\times0.04535=90.7\ \text{nm}.
$$

Oxidation consumes $2000\times0.02002=40.0$ nm of silicon. Complete accommodation emits $0.6324\times4\times10^{17}=2.53\times10^{17}$ atoms per cm², equivalent to a crystal layer 50.7 nm thick. The balance closes: $40.0+50.7=90.7$ nm.

Assume that this emission is spread over 3600 s at 1593 K, with the surface 400 nm away. The flux is $J=7.03\times10^{13}$ cm⁻² s⁻¹. With $kT=0.1373$ eV, $D_{\rm self}$ is about $4.7\times10^{-13}$ cm²/s and $D_IC_I^*$ about $2.3\times10^{10}$ cm⁻¹ s⁻¹. Hence

$$
S-1\approx\frac{7.03\times10^{13}\times4\times10^{-5}}{2.3\times10^{10}}\approx0.12 .
$$

This value is uncertain by tens of percent: separating self-diffusion into interstitial and vacancy parts with correlation factors can bring it to about 0.08. The pressure at which emission stops follows, with 1 eV/nm³ equal to 0.160 GPa:

$$
p=\frac{0.1373\times\ln1.120}{0.02002}\times0.160\approx0.12\ \text{GPa}.
$$

The shortfall in emission is

$$
\beta_0-\beta=\frac{2.265}{2}\times\frac{0.124}{25.7}\approx0.0055 ,
$$

less than 1% of $\beta_0$ for a well-separated precipitate. Crowding changes this little in a layer held in plane by the substrate and free to thicken: at an oxide volume fraction of 0.4 the shortfall is about 0.0057. Under these conditions the anneal can still export nearly all the silicon that must leave, provided the path to the surface is almost free of sinks. Ideal sinks of strength $k^2$ along that path let a fraction $1/\cosh(kd)$ through, so $k^2\approx10^{7}$ cm⁻² already retains about 1% and $10^{9}$ cm⁻² about half. Dislocations left by the implantation can act in this way.

Temperature changes this picture steeply. With flux and distance held fixed, $S$ reaches 2 at about 1500 K. There $kT$ is 0.129 eV, the stopping pressure is about 0.7 GPa and the shortfall is about 0.03, or 5% of $\beta_0$.

At an implantation temperature of 873 K, the same flux would formally require $S\approx3\times10^{11}$ and a pressure of 16 GPa. Dividing by $M$ gives a misfit of about 0.6, far outside linear elasticity and larger than the misfit of 0.56 that results with no emission at all. These numbers mean that thermal emission to the surface cannot sustain this growth rate at 873 K. They do not predict a pressure. Oxide that forms during implantation must grow more slowly, use nearer sinks, deform the crystal or absorb vacancies from the implantation damage. The thermal model does not decide among these routes.

## When the layer can lift the silicon

Once the oxide is laterally continuous, it no longer sits in a closed cavity. For a wide, uniform layer, vertical force balance makes $\sigma_{zz}$ independent of depth. It is zero at the free surface, apart from the negligible ambient pressure, and so it is zero in the oxide too. The layer can thicken by raising the silicon above it.

The substrate still prevents lateral expansion, but hot silica flows. Let a small relative volume expansion $\Delta_V$ occur in the layer. Its in-plane stress is $\sigma$, Young's modulus $E$, Poisson's ratio $\nu$ and viscosity $\eta$. The in-plane elastic strain is $(1-\nu)\sigma/E$. The mean stress is $2\sigma/3$, so the in-plane deviatoric stress is $\sigma/3$ and the viscous strain $\varepsilon_v$ grows at the rate $\sigma/(6\eta)$. The total in-plane strain stays zero:

$$
\frac{1-\nu}{E}\sigma+\varepsilon_v+\frac{\Delta_V}3=0 .
$$

Its time derivative at fixed $\Delta_V$ is

$$
\frac{1-\nu}{E}\frac{d\sigma}{dt}=-\frac{\sigma}{6\eta}
\quad\Longrightarrow\quad
\sigma\propto e^{-t/\tau},\qquad
\tau=\frac{6\eta(1-\nu)}E .
$$

At the end $\sigma=0$ and $\varepsilon_v=-\Delta_V/3$. Viscous flow conserves volume, so its vertical strain is $+2\Delta_V/3$. Adding the direct expansion $\Delta_V/3$ gives a vertical strain $\Delta_V$: the entire expansion has gone into thickness.

For $E=72$ GPa, $\nu=0.17$ and a rough viscosity of $10^{11}$ Pa s, $\tau$ is about 7 s. Numerical integration for a 1% expansion confirms the decay law and the final thickness. The stress left by a finished expansion therefore disappears within about a minute, and with it the elastic drive for emission in this model. Oxide that is still forming keeps some in-plane stress, though the vertical stress remains zero. Viscosity does not help an enclosed sphere in the same way, because flow at constant volume cannot remove a uniform pressure.

The figure 0.63 therefore belongs to the precipitate stage. For a given buried oxide, the emission averaged over the whole growth can lie well below it, depending on how much oxygen joins after the layer has closed.

Surface height does not reveal the route. In the example, lifting raises the surface by $90.7-40.0=50.7$ nm. Emission followed by regrowth at the surface adds the same 50.7 nm. A marker plane in the silicon above the oxide would distinguish them, provided it survives the anneal. Relative to the substrate, lifting moves the marker up by 50.7 nm, while emission leaves it in place and adds new crystal above it. All these heights refer to the wafer before implantation, because dissolved oxygen itself swells the lattice and an as-implanted wafer is therefore not a neutral reference.

## How firm is the number?

The value 0.63 uses room-temperature volumes. Rough mean expansion coefficients of $4\times10^{-6}$ K⁻¹ for silicon and $5\times10^{-7}$ K⁻¹ for silica lower $\beta_0$ by 0.015 at 1593 K. An oxide denser by 2% lowers it by 0.022.

Interface tension also compresses a small precipitate. With a rough interface energy $\gamma=0.3$ J/m² and $R=10$ nm, the oxide pressure is $2\gamma/R=0.06$ GPa in an otherwise unstressed matrix, if the interface stress equals $\gamma$ as for a liquid-like boundary. The oxide shrinks by $0.06/36.4\approx0.0016$, which lowers $\beta$ by 0.0019. If the interface energy is instead tied to the lattice area and exerts no stress of its own, the matrix carries the same pressure and the reduction is 0.0026. The effect varies as $1/R$. Silicon's elastic anisotropy matters less: shear moduli from 51 to 80 GPa change the shortfall from residual pressure only between 0.0059 and 0.0052.

For the stated density, thermal expansion, residual pressure and interface tension together bring the emission at the anneal to about 0.61.

The example lies in the regime of low-dose separation by implanted oxygen, with doses of several $10^{17}$ cm⁻² and anneals above about 1570 K lasting hours. The one-hour emission time is an assumption, since real growth is spread over implantation, heating and the hold. Real layers can also break the assumption of enclosure: for oxygen that joins after closure, lifting can reduce the required emission from 0.63 towards zero. Plastic flow and substoichiometric oxide are not sized here. Oxygen lost from the wafer reduces the total emission in proportion, but not the number per precipitated atom. Sputtering alters the surface height and the distance to the sink.

## Keeping emitted silicon out of defects

Even a small retained fraction matters. One extra {111} layer, of thickness $a/\sqrt3=0.314$ nm, contains $0.314/0.02002=15.7$ atoms per nm², or $1.57\times10^{15}$ cm⁻². If 1% of the emitted atoms stayed in the crystal, their $2.5\times10^{15}$ cm⁻² would fill about 1.6 such layers across the whole wafer. Extrinsic loops and faults can absorb these atoms if the supersaturation is high enough to pay for their line and fault energies, but the atoms then remain in the crystal as defects.

The transport formula shows what can be adjusted while the oxide is still in separate precipitates and the surface is the main sink:

- **Growth rate.** At fixed dose, depth and temperature, spreading the emission over twice the time halves $S-1$.
- **Temperature.** Precipitation should take place where $D_IC_I^*$ is large. In the example, the same flux gives $S=1.12$ at 1593 K but $S=2$ at about 1500 K. A fast rise through the lower range helps if it leaves more of the precipitation to the hot stage without raising the flux there too far. This concerns only the removal of interstitials: fast heating can also cause slip in the wafer and change the number of precipitates, which the formula leaves out.
- **Surface.** A shorter path lowers $S-1$ in proportion to $d$, and a surface that does not inject interstitials keeps $S_{\rm surf}$ near 1.

The numerical output lists the main inputs and estimates behind these figures.

## Calculated quantities

```
Si lattice parameter: 0.54310 nm
SiO2 molar mass: 60.083 g/mol
Silica density, rough: 2.20 g/cm^3
Volume per Si site: 0.02002 nm^3
Volume per SiO2 unit: 0.04535 nm^3
Volume ratio SiO2/Si: 2.2648
Emitted Si per O, formula: 0.6324
Emitted Si per O, site count: 0.6321
Counting sphere radius: 6.0 nm
Mean Si sites in sphere: 45172.4
SiO2 units filling sphere: 19951.0
Silica Young modulus, rough: 72.0 GPa
Silica Poisson ratio, rough: 0.17
Silica bulk modulus: 36.4 GPa
Si shear modulus, rough: 66.0 GPa
Misfit stiffness M: 25.73 GPa
Test misfit volume: 1.0 %
Test pressure, finite elements: 0.2573 GPa
Test pressure, formula: 0.2573 GPa
Oxygen dose: 4.0e+17 cm^-2
Oxide thickness: 90.7 nm
Si consumed by oxidation: 40.0 nm
Si emitted: 2.53e+17 cm^-2
Emitted Si as crystal layer: 50.7 nm
Distance to surface sink: 400.0 nm
Emission time, assumed: 3600.0 s
Emission flux: 7.03e+13 cm^-2 s^-1
Self-diffusion prefactor, rough: 500.0 cm^2/s
Self-diffusion energy, rough: 4.75 eV
Anneal temperature: 1593.0 K
kT at anneal: 0.1373 eV
S at anneal: 1.120
Residual pressure at anneal: 0.124 GPa
Corrected emitted Si per O: 0.6269
Temperature where S = 2: 1501 K
Implantation temperature: 873.0 K
Formal S at implantation: 3.0e+11
Formal pressure there: 15.9 GPa
Interstitial diffusivity, rough: 1e-06 cm^2/s
Diffusion time d^2/D: 1.6e-03 s
Silica viscosity, rough: 1e+11 Pa s
Layer stress relaxation time: 6.9 s
Layer thickening / free expansion: 1.0000
Mean expansion Si, rough: 4e-06 1/K
Mean expansion silica, rough: 5e-07 1/K
Beta change, thermal expansion: -0.0152
Beta change, 2% denser oxide: -0.0222
Beta change, residual pressure: -0.0055
Interface energy, rough: 0.3 J/m^2
Precipitate radius: 10.0 nm
Beta change, interface tension: -0.0019
Si shear range, rough: 51.0 to 80.0 GPa
Pressure change of beta, soft shear: -0.0059
Pressure change of beta, stiff shear: -0.0052
```
